THE RADIAL HARTREE EQUATION FOR 1s² AND ITS ENERGY BOOKKEEPING

1. Premises and conventions

We use Hartree atomic units, in which ħ, the electron mass, the elementary charge and 4πε₀ equal 1. Lengths are then in bohr and energies in hartree. The zero of energy is the state in which the nucleus and both electrons are at rest and infinitely far apart. A prime denotes d/dr. Three premises set the range of validity of what follows.

(a) Two nonrelativistic electrons move about a fixed point nucleus of charge Z > 1, and all forces are Coulomb forces. With r₁₂ the distance between the electrons, the Hamiltonian is

H = ĥ(1) + ĥ(2) + 1/r₁₂,   ĥ = −½∇² − Z/r.   (1)

(b) Both electrons occupy one real, spherically symmetric orbital φ, and their spins form a singlet. With α and β the orthonormal spin functions,

Ψ = φ(r₁) φ(r₂) [α(1)β(2) − β(1)α(2)]/√2,   φ(r) = P(r)/(r√(4π)).   (2)

A radial function is called admissible if it is continuous, vanishes at r = 0, and is square integrable together with its first derivative. The function P is admissible and normalized,

∫₀^∞ P² dr = 1,   (3)

so that φ and Ψ are normalized too.

(c) The expectation value E = ⟨Ψ|H|Ψ⟩ attains a minimum among the functions allowed by (b). The minimizing P is what we call the self-consistent 1s function.

By the variational principle, E is an upper bound on the lowest eigenvalue of H for every normalized admissible P. Radial integrals written without limits run from 0 to ∞.

2. The energy functional

The Hamiltonian does not act on spin, so the spin factor in (2) contributes its norm, 1. The two one-electron operators give equal contributions, because the electrons have the same orbital. Hence

E = 2⟨φ|ĥ|φ⟩ + ∬ φ²(r₁) φ²(r₂) (1/r₁₂) d³r₁ d³r₂.   (4)

Consider first the kinetic energy of one electron, t = ½∫|∇φ|² d³r. Since (P/r)′ = (P′ − P/r)/r and the volume element is 4πr² dr,

t = ½ ∫ (P′ − P/r)² dr = ½ ∫ [P′² − (P²/r)′] dr.

The total derivative contributes nothing. At infinity P²/r vanishes because an admissible function is bounded. At the origin it vanishes because the Cauchy–Schwarz inequality, applied to P(r) = ∫₀^r P′ dx, gives P²(r)/r ≤ ∫₀^r P′² dx. The one-electron integral I = ⟨φ|ĥ|φ⟩ is therefore

I = t − Zu,   t = ½ ∫ P′² dr,   u = ∫ (P²/r) dr.   (5)

Here u is the mean value of 1/r in the orbital.

In the repulsion term of (4) both densities are spherical, so 1/r₁₂ may be replaced by its average over directions. Let the electrons be at radii r and x, and let μ be the cosine of the angle between their position vectors. Then

½ ∫₋₁¹ (r² + x² − 2rxμ)^(−1/2) dμ = [(r + x) − |r − x|]/(2rx) = 1/max(r, x).   (6)

The repulsion energy is thus the Slater integral

F⁰ = ∬ P²(r) P²(x)/max(r, x) dr dx,   (7)

which is positive. To write it as a single integral, define the Hartree screening function as r times the inner integral:

Y⁰(1s,1s; r) = r ∫ P²(x)/max(r, x) dx = ∫₀^r P²(x) dx + r ∫_r^∞ [P²(x)/x] dx.   (8)

We abbreviate it as Y(r). The ratio Y/r is the potential energy of an electron in the field of one unit of electronic charge distributed with radial density P². The first term in (8) is the charge inside the radius r, which acts as if it were at the centre. The second comes from the shells outside r, each of which produces a constant potential in its interior. Equation (4) now reads

E = 2I + F⁰,   F⁰ = ∫ P² (Y/r) dr.   (9)

3. The variation

We make E stationary under the constraint (3). Writing the Lagrange multiplier as 2ε, one ε for each electron, we require the first variation of

Λ = 2I + F⁰ − 2ε (∫ P² dr − 1)

to vanish. Replace P by P + τη, where η is any real admissible function, and let δ denote the derivative with respect to τ at τ = 0. The norm and I are quadratic in P, so

δ∫ P² dr = 2 ∫ Pη dr,

δI = ∫ [P′η′ − 2(Z/r)Pη] dr.

The integral F⁰ is quartic in P, and each of the two densities in (7) varies:

δF⁰ = ∬ [2P(r)η(r) P²(x) + P²(r) 2P(x)η(x)]/max(r, x) dr dx.

The kernel is symmetric in r and x. Exchanging the names of the variables shows that the two terms are equal, and the definition (8) then gives

δF⁰ = 4 ∫ η (Y/r) P dr.

Half of this comes from the explicit P² in (9) and half from the dependence of Y on P. Collecting the three variations, we find that δΛ = 0 is the condition

4 ∫ [½ P′η′ + (−Z/r + Y/r − ε) Pη] dr = 0   for every admissible η.   (10)

Now take η to vanish outside a closed interval of positive r. The coefficient of η in (10) is continuous there. By the fundamental lemma of the calculus of variations, in the form of du Bois-Reymond, P′ has a continuous derivative, the first term may be integrated by parts to −½P″η, and the total coefficient of η must vanish. The result is the radial Hartree equation,

[−½ d²/dr² − Z/r + Y⁰(1s,1s; r)/r] P(r) = ε P(r),   (11)

with P(0) = 0 and P → 0 as r → ∞. The common factor 4 in (10) is the reason why Y/r enters with unit coefficient: each electron moves in the field of the nucleus and of one other electron. Equation (11) is nonlinear, since Y is built from its solution. A self-consistent solution is a pair P, Y that satisfies (3), (8) and (11) together.

The minimizing function has no node. To see this, note that replacing P by |P| changes neither P² nor the integral of P′², so |P| is also a minimizer. It therefore satisfies (11) and has a continuous derivative for r > 0. If it vanished at some r > 0, that point would be a minimum of |P|, and the derivative would vanish there as well. For a given Y, (11) is a linear second-order equation, and its uniqueness theorem would force P to vanish everywhere, contrary to (3). We may thus take P > 0 for all r > 0. By Sturm's oscillation theorem, ε is then the lowest eigenvalue of the operator in (11), and the label 1s is justified.

4. The self-consistent potential

Write the potential in (11) as

V(r) = −[Z − Y(r)]/r,   (12)

so that Z − Y(r) is an effective charge for the potential. When (8) is differentiated, the terms that come from the limits of the two integrals are P² and −P², and they cancel. Hence

Y′ = ∫_r^∞ [P²(x)/x] dx,   Y″ = −P²/r.   (13)

The second relation is Poisson's equation in radial form. The first shows that Y increases with r, starting from Y(0) = 0 with slope u. Near the nucleus, therefore, V(r) + Z/r tends to the finite constant u, and the Coulomb singularity keeps its full strength Z.

For large r, subtract (8) from the normalization integral (3). The charge inside r drops out, leaving

1 − Y(r) = ∫_r^∞ (1 − r/x) P²(x) dx.   (14)

For x > r the factor 1 − r/x lies between 0 and 1, so

0 < 1 − Y(r) < ∫_r^∞ P²(x) dx.

The right-hand side tends to zero because P is normalized. Thus Y rises from 0 to 1, and

rV(r) → −(Z − 1),   that is,   V(r) ≈ −(Z − 1)/r as r → ∞.   (15)

A distant electron sees the nucleus screened by the one electron that remains.

Since 0 < Y < 1 for every r > 0, the potential lies between two Coulomb potentials:

−Z/r < V(r) < −(Z − 1)/r.

By the variational principle, raising a potential raises the lowest eigenvalue. The lowest eigenvalue for a Coulomb potential of charge Z is −Z²/2, and so

−Z²/2 < ε < −(Z − 1)²/2.   (16)

In particular ε is negative, and κ = √(−2ε) is real.

These facts fix the tail of the orbital. Equation (11) reads P″ = 2(V − ε)P, and the coefficient 2(V − ε) tends to κ² > 0, so the normalizable solution decays exponentially. By (14), the difference between V and −(Z − 1)/r then decays exponentially too, and it does not affect an expansion in powers of 1/r. For a function of the form r^ν exp(−κr),

P″/P = κ² − 2κν/r + ν(ν − 1)/r².

Equation (11) requires this to match κ² − 2(Z − 1)/r. The constant terms agree, and the terms in 1/r give the leading behaviour

P(r) ∝ r^ν exp(−κr),   ν = (Z − 1)/κ,   as r → ∞.   (17)

5. Identity with the Hartree–Fock equation

The function (2) is the Slater determinant of the spin orbitals ψ₁ = φα and ψ₂ = φβ. The functional (9) is therefore also the restricted Hartree–Fock energy of 1s², and the two methods have the same stationary points. We now show how this appears in the equations themselves.

The canonical Hartree–Fock equations for a determinant are

[ĥ + Σⱼ (Ĵⱼ − K̂ⱼ)] ψᵢ = εᵢ ψᵢ,

where the sum runs over the occupied spin orbitals. The direct and exchange operators act on a spin orbital ψ as

Ĵⱼψ(1) = ψ(1) ∫ |ψⱼ(2)|² (1/r₁₂) d2,

K̂ⱼψ(1) = ψⱼ(1) ∫ ψⱼ*(2) ψ(2) (1/r₁₂) d2,

and d2 includes the sum over spin.

Let ψ be an s orbital with real radial function g and spin α. By (6) and (8), each of the two direct operators multiplies g by Y/r. The exchange operator K̂₂ gives zero, because α and β are orthogonal. The operator K̂₁ survives, and (6) reduces it to a radial integral. The radial Fock operator is thus

f = h + J + (J − K),   (18)

with

h = −½ d²/dr² − Z/r,   J = Y/r,   (Kg)(r) = P(r) ∫ P(x) g(x)/max(r, x) dx.

The same operator results for spin β. For the occupied orbital, g = P, the integral in K is the one that defines Y/r. Therefore

KP = JP,   fP = (h + J)P,   (19)

and the Hartree–Fock equation fP = εP is identical to (11), with the same P and the same ε. The two direct terms, taken without exchange, would give a potential tending to −(Z − 2)/r. The exchange term removes the interaction of the electron with its own charge and restores (15).

The operators f and h + J are nevertheless different. Their difference is J − K, and symmetrizing the integrand in r and x gives

∫ g (J − K) g dr = ½ ∬ [g(r)P(x) − P(r)g(x)]²/max(r, x) dr dx.   (20)

This is positive unless g is proportional to P. The two operators thus share their lowest eigenfunction and eigenvalue, while f has the larger expectation value in every s function orthogonal to P.

6. Energy bookkeeping

The function P is itself admissible, so we may put η = P in (10). This amounts to multiplying (11) by P and integrating. With (3), (5) and (9) we obtain

ε = I + F⁰.   (21)

The orbital energy contains the kinetic energy of one electron, its attraction to the nucleus, and the whole of its repulsion with the other electron. The sum of the two orbital energies, 2ε = 2I + 2F⁰, therefore counts the single electron pair twice. Using (21) to eliminate first I and then F⁰ from E = 2I + F⁰ gives

E = 2ε − F⁰ = ε + I.   (22)

The first form corrects the double counting. The second describes the removal of the electrons one after the other. If one electron is taken away and the orbital of the other is held fixed, the remaining one-electron ion has the energy I. The energy needed for this step is

I − E = −ε,   (23)

which is Koopmans' theorem for 1s². Removing the second electron from the same fixed orbital takes −I, and the two steps add up to −E.

If the remaining electron is instead allowed to relax to the hydrogenic ground state, its energy is −Z²/2. The removal energy is then

Δ = −Z²/2 − E = −ε − (I + Z²/2).   (24)

The relaxation energy I + Z²/2 is nonnegative, because I is an expectation value of h, whose lowest eigenvalue is −Z²/2. It could vanish just if P were the hydrogenic ground state. That function satisfies (11) only if Y/r is constant, whereas Y/r goes from u > 0 at the origin to 0 at infinity. Hence Δ < −ε. Moreover, since E is an upper bound on the lowest eigenvalue of H, Δ is a lower bound on the ionization energy of the Hamiltonian (1).

One more relation follows from a change of scale. The function √λ P(λr) is admissible and normalized for every λ > 0. Substituting it in (5) and (7) multiplies t by λ², and u and F⁰ by λ, so that

E(λ) = 2tλ² − (2Zu − F⁰)λ.   (25)

At the minimum, dE/dλ must vanish for λ = 1. This gives 4t = 2Zu − F⁰, and inserting it in (25) yields the virial relation

E = −2t.   (26)

7. Numerical illustration: Li⁺

For Li⁺ the nuclear charge is Z = 3. We minimize (9) in a model space spanned by two normalized exponential functions,

χ₁ = 2a^(3/2) r exp(−ar),   χ₂ = 2b^(3/2) r exp(−br),

with a = ζ and b = γζ. The ratio of the exponents is an assumed parameter of the model, γ = 2, and the numbers below are those of this model. The scale ζ and a mixing coefficient c are varied in

P = (χ₁ + cχ₂)/√N,   N = 1 + 2cS + c².   (27)

All the integrals follow from ∫ rⁿ exp(−pr) dr = n!/p^(n+1). The overlap, kinetic and 1/r integrals are

S = ∫ χ₁χ₂ dr = 8(ab)^(3/2)/(a + b)³,

½ ∫ χ₁′χ₂′ dr = abS/2,   ∫ (χ₁χ₂/r) dr = (a + b)S/2,

and the diagonal elements are obtained by setting the two exponents equal.

Each product of two basis functions is a multiple of a normalized density ρ(p; r) = ½p³r² exp(−pr). In particular,

P² = Σₖ wₖ ρ(pₖ; r),

where (p₁, p₂, p₃) = (2a, a + b, 2b) and (w₁, w₂, w₃) = (1, 2cS, c²)/N. The weights add up to 1. Inserting ρ for P² in (8) gives its screening function,

y(p; r) = 1 − (1 + pr/2) exp(−pr).

The repulsion between two such densities is

R(p, q) = ∫ ρ(p; r) [y(q; r)/r] dr
= p/2 − (p³/2)[1/(p + q)² + q/(p + q)³]
= pq(p² + 3pq + q²)/[2(p + q)³].

The quantities of the general theory become finite sums:

t = (w₁a² + w₂ab + w₃b²)/2,   u = Σₖ wₖpₖ/2,

F⁰ = Σₖ Σₗ wₖwₗ R(pₖ, pₗ),   Y(r) = Σₖ wₖ y(pₖ; r).   (28)

Changing ζ at fixed c is the change of scale used in (25). Let A(c) and B(c) be the values of 2t and 2Zu − F⁰ at ζ = 1. Both are positive, the second because Y < 1 implies F⁰ < u. Then E = Aζ² − Bζ, and the minimum over ζ is at

ζ = ½ B/A,   E = −¼ B²/A.   (29)

For c = 0 we have A = 1 and B = 2Z − 5/8, which gives ζ = Z − 5/16 and E = −(Z − 5/16)² = -7.22266 hartree. Minimizing (29) numerically over 0 ≤ c ≤ 1/2 gives

c = 0.1048,   ζ = 2.4808 bohr⁻¹.

The corresponding integrals and the total energy, in hartree, are

t = 3.61818
Zu = 8.06217
I = t − Zu = -4.44399
F⁰ = 1.65164
E = 2I + F⁰ = -7.23635

The second basis function lowers the energy by 0.0137 hartree. The virial relation (26) is satisfied, because the scale has been optimized. Since (27) is admissible, this E is an upper bound on the minimum of the functional (9).

The orbital energy can be found separately, from an eigenvalue problem. Stationarity with respect to c means that (10) holds for η = χ₁ and η = χ₂. With v the column of coefficients (1, c)/√N, these two conditions are the projection of (11) on the model space:

Σⱼ (hᵢⱼ + Jᵢⱼ) vⱼ = ε Σⱼ Sᵢⱼ vⱼ.   (30)

Here S₁₁ = S₂₂ = 1 and S₁₂ = S₂₁ = S. With the exponents written as a₁ = a and a₂ = b, the other elements are

hᵢⱼ = Sᵢⱼ [aᵢaⱼ − Z(aᵢ + aⱼ)]/2,   Jᵢⱼ = Sᵢⱼ Σₖ wₖ R(aᵢ + aⱼ, pₖ).

The lower eigenvalue of (30) is ε = -2.79236 hartree. It agrees with I + F⁰ = -2.79236 hartree, as (21) requires, and it lies between the limits −9/2 and −2 given by (16). The two forms of (22) give

2ε − F⁰ = -7.23635 hartree,   ε + I = -7.23635 hartree,

both equal to E. The uncorrected sum 2ε = -5.58472 hartree lies above E by F⁰.

The matrix of the exchange operator follows from the same function R, since χ₁P and χ₂P are combinations of the densities ρ(pₖ; r). Replacing h + J in (30) by the Fock operator (18) gives the lower eigenvalue -2.79236 hartree, unchanged in accordance with (19). The upper eigenvalue rises from 6.538 to 7.841 hartree, in accordance with (20).

The effective charge in the potential (12), evaluated from (28), falls from the nuclear charge 3 towards the limit Z − 1 = 2 of (15):

r (bohr)     Z − Y(r)
0            3
1/8          2.6837
1/4          2.4411
1/2          2.1685
1            2.0209
2            2.0002

Finally, with 1 hartree = 27.2114 eV, the energy needed to remove one electron at fixed orbital is −ε = 75.98 eV. Relaxation of the remaining electron to the ground state of Li²⁺ releases I + Z²/2 = 1.52 eV. By (24), the removal energy of the model is Δ = 74.46 eV.